**Merrifield's triplet-triplet annihilation rate tested against the full pair density matrix**

The program tests 9γ/k₁ = Σ Kp/(k + Kp), where γ is the annihilation rate constant, k₁ the encounter rate constant, k the separation rate, K the singlet annihilation rate, and p the singlet weight of each pair energy eigenspace. The reference calculation builds the nine-state Hamiltonian from spin operators, obtains the singlet by diagonalizing total spin squared, and solves the steady-state density-matrix equation with all coherences. Assertions cover the singlet weights, the zero-field, high-field and resonant limits, the weak-field rise, and the limits of large and small K/k. They also cover the crossing condition β²e₀ = XYZ, where β is the Zeeman energy, X, Y and Z are the zero-field energies, and e₀ is their average weighted by the squared direction cosines of the field. The Lorentzian resonance profile is tested in both an angle scan and a field scan. For K/k = 3 the limiting values of 9γ/k₁ are 1.500 at zero field, 1.167 at high field and 0.750 on resonance. The output also shows a level-crossing dip at 35.28 mT for a field at 45° in the xz plane, and a crossing with a dark state that leaves no dip.

## Verification by program

```python
"""
Merrifield theory of triplet-triplet annihilation for two parallel triplets.
Result under test: 9*gamma/k1 = sum_l K*p_l/(k + K*p_l), where p_l is the
singlet weight of pair energy eigenspace l, k the separation rate, K the
singlet annihilation rate and k1 the encounter rate constant.
Limits: p = (1/3,1/3,1/3) at zero field, (1/3,2/3) at high field, (1) on a
high-field resonance. Level crossing: beta^2*e0 = X*Y*Z, with beta = g*muB*B,
e0 = X*bx^2 + Y*by^2 + Z*bz^2, and X, Y, Z the zero-field triplet energies.
The reference solves the nine-state density-matrix equation, coherences
included, using spin operators. Energies are frequencies in MHz.
"""
import numpy as np
from scipy.constants import physical_constants, h
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq, minimize_scalar

MU_B = physical_constants["Bohr magneton"][0]
G_E = abs(physical_constants["electron g factor"][0])
MHZ_PER_MT = G_E * MU_B * 1e-3 / h / 1e6
ANG = 2 * np.pi * 1e6                      # MHz -> rad/s

# ---------- reference: spin operators and full density matrix ----------
raising = np.sqrt(2) * np.diag([1.0, 1.0], 1).astype(complex)
SX = (raising + raising.conj().T) / 2
SY = (raising - raising.conj().T) / 2j
SZ = np.diag([1.0, 0.0, -1.0]).astype(complex)
ONE = np.eye(3)
total = [np.kron(s, ONE) + np.kron(ONE, s) for s in (SX, SY, SZ)]
s2_values, s2_vectors = np.linalg.eigh(sum(s @ s for s in total))
assert abs(s2_values[0]) < 1e-10 and s2_values[1] > 1.9
SINGLET = s2_vectors[:, 0]


def spin_triplet(D, E, beta):
    zfs = D * (SZ @ SZ - 2 * ONE / 3) + E * (SX @ SX - SY @ SY)
    return zfs + beta[0] * SX + beta[1] * SY + beta[2] * SZ


def spin_pair(D, E, beta):
    one = spin_triplet(D, E, beta)
    return np.kron(one, ONE) + np.kron(ONE, one)


def full_rate(D, E, beta, k, K):
    """9*gamma/k1 from the steady-state density matrix."""
    A = 1j * ANG * spin_pair(D, E, beta) + k / 2 * np.eye(9)
    A = A + K / 2 * np.outer(SINGLET, SINGLET.conj())
    rho = solve_continuous_lyapunov(A, np.eye(9, dtype=complex))
    return K * np.real(SINGLET.conj() @ rho @ SINGLET)


# ---------- derived formulas ----------
def zero_field_levels(D, E):
    return np.array([D / 3 - E, D / 3 + E, -2 * D / 3])


def cartesian_weights(D, E, beta):
    """Triplet levels and singlet weights of symmetric pairs i <= j."""
    x, y, z = beta
    zeeman = -1j * np.array([[0, z, -y], [-z, 0, x], [y, -x, 0]])
    levels, U = np.linalg.eigh(np.diag(zero_field_levels(D, E)) + zeeman)
    overlap = abs(U.T @ U) ** 2 / 3
    return levels, {(i, j): overlap[i, j] * (1 if i == j else 2)
                    for i in range(3) for j in range(i, 3)}


def merge(energies, weights, tol=1e-3):
    order = np.argsort(energies)
    groups, last = [], None
    for n in order:
        if last is not None and energies[n] - last < tol:
            groups[-1] += weights[n]
        else:
            groups.append(weights[n])
        last = energies[n]
    return np.array(groups)


def eigenspace_weights(D, E, beta):
    levels, w = cartesian_weights(D, E, beta)
    return merge(np.array([levels[i] + levels[j] for i, j in w]),
                 np.array(list(w.values())))


def f(p, k, K):
    return K * p / (k + K * p)


def rate_sum(weights, k, K):
    return float(np.sum(f(np.asarray(weights), k, K)))


def half_width(p, q, k, K):
    gam = k + (p + q) * K / 2
    return gam * np.sqrt(k * (k + (p + q) * K) / ((k + p * K) * (k + q * K)))


def resonant_rate(D, E, beta, k, K):
    """Isolated states plus the Lorentzian of the crossing pair."""
    levels, w = cartesian_weights(D, E, beta)
    p, q = w[(1, 1)], w[(0, 2)]
    omega = ANG * (2 * levels[1] - levels[0] - levels[2])
    W = half_width(p, q, k, K)
    depth = f(p, k, K) + f(q, k, K) - f(p + q, k, K)
    return rate_sum(list(w.values()), k, K) - depth * W**2 / (W**2 + omega**2)


def direction(theta_deg, phi_deg=0.0):
    t, a = np.radians([theta_deg, phi_deg])
    return np.array([np.sin(t) * np.cos(a), np.sin(t) * np.sin(a), np.cos(t)])


# ---------- model parameters ----------
D, E = 2000.0, 300.0
k, K = 1e8, 3e8
X, Y, Z = zero_field_levels(D, E)
none = np.zeros(3)
b45 = direction(45)
generic = direction(50, 30)

# Singlet weights against direct diagonalization of the nine-state problem
for B in (0.0, 5.0, 30.0, 300.0):
    beta = B * MHZ_PER_MT * generic
    vals, vecs = np.linalg.eigh(spin_pair(D, E, beta))
    direct = merge(vals, abs(vecs.conj().T @ SINGLET) ** 2)
    derived = eigenspace_weights(D, E, beta)
    assert len(direct) == len(derived)
    assert np.allclose(direct, derived, atol=1e-8)
six_generic = eigenspace_weights(D, E, 30 * MHZ_PER_MT * generic)
assert len(six_generic) == 6 and min(six_generic) > 1e-4

# Limiting rates, including the axial zero-field case
zero_formula = rate_sum([1 / 3] * 3, k, K)
high_formula = rate_sum([1 / 3, 2 / 3], k, K)
res_formula = rate_sum([1.0], k, K)
zero_full = full_rate(D, E, none, k, K)
axial_full = full_rate(D, 0.0, none, k, K)
huge = 1e5 * MHZ_PER_MT                    # 100 T, for the limit only
assert abs(zero_full - zero_formula) < 3e-3
assert abs(axial_full - high_formula) < 3e-3
assert abs(full_rate(D, E, huge * b45, k, K) - high_formula) < 2e-3


def crossing_angle(beta):
    e0 = X * Y * Z / beta**2
    return np.degrees(np.arccos(np.sqrt((X - e0) / (X - Z))))


theta_limit = np.degrees(np.arctan(np.sqrt(2 * D / (D - 3 * E))))
b_res = direction(crossing_angle(huge))
assert abs(full_rate(D, E, huge * b_res, k, K) - res_formula) < 2e-3

# Literal counting for K >> k; no field effect for K << k
counts = [full_rate(D, E, v, 1e5, 1e8)
          for v in (none, huge * b45, huge * b_res)]
assert np.allclose(counts, [3, 2, 1], atol=0.02)
weak = [full_rate(D, E, v, 1e8, 1e4) / 1e-4
        for v in (none, 1000 * MHZ_PER_MT * b45, huge * b_res)]
assert np.allclose(weak, 1, atol=2e-4)

# Weak-field growth of singlet character and of the rate
small = 0.2 * MHZ_PER_MT
lev = [X, Y, Z]
new_weight = sum(8 * (small * generic[c])**2 / (3 * (lev[a] - lev[b])**2)
                 for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)))
_, w_small = cartesian_weights(D, E, small * generic)
exact_new = sum(v for (i, j), v in w_small.items() if i != j)
assert abs(exact_new / new_weight - 1) < 0.01
ks, Ks = 1e6, 3e6
rise = (full_rate(D, E, small * generic, ks, Ks)
        - full_rate(D, E, none, ks, Ks))
rise_formula = Ks / ks * (1 - (1 + Ks / (3 * ks))**-2) * new_weight
assert abs(rise / rise_formula - 1) < 0.02

# Position of level crossings against roots of the spin-operator levels
beta_1T = 1000 * MHZ_PER_MT


def middle(beta_vector):
    return np.linalg.eigvalsh(spin_triplet(D, E, beta_vector))[1]


theta_res = crossing_angle(beta_1T)
theta_root = brentq(lambda t: middle(beta_1T * direction(t)), 60, 65)
assert abs(theta_res - theta_root) < 1e-6
e45 = float(np.dot([X, Y, Z], b45**2))
beta_cross = np.sqrt(X * Y * Z / e45)
B_cross = beta_cross / MHZ_PER_MT
B_root = brentq(lambda B: middle(B * MHZ_PER_MT * b45), 20, 60)
assert abs(B_cross - B_root) < 1e-6
dip = minimize_scalar(
    lambda t: full_rate(D, E, beta_1T * direction(t), k, K),
    bounds=(theta_res - 0.5, theta_res + 0.5), method="bounded",
    options={"xatol": 1e-5})
assert abs(dip.x - theta_res) < 0.01

# Lorentzian resonance profile in an angle scan and in a field scan
for shift in (-1.0, -0.4, 0.0, 0.3, 1.0):
    v = beta_1T * direction(theta_res + shift)
    assert abs(full_rate(D, E, v, k, K) - resonant_rate(D, E, v, k, K)) < 3e-3
for shift in (-3.0, -1.0, 0.0, 0.7, 3.0):
    v = (B_cross + shift) * MHZ_PER_MT * b45
    assert abs(full_rate(D, E, v, k, K) - resonant_rate(D, E, v, k, K)) < 3e-3

# Widths in angle and field, with level slopes checked by differences
slope_angle = (X - Z) * np.sin(2 * np.radians(theta_res))
step = 1e-3
num_angle = (middle(beta_1T * direction(theta_res + step))
             - middle(beta_1T * direction(theta_res - step)))
num_angle /= 2 * np.radians(step)
assert abs(num_angle / slope_angle - 1) < 0.01
slope_field = 2 * beta_cross * e45 / (beta_cross**2 + D**2 / 3 + E**2)
num_field = (middle((beta_cross + 0.1) * b45)
             - middle((beta_cross - 0.1) * b45)) / 0.2
assert abs(num_field / slope_field - 1) < 1e-4
W_high = half_width(1 / 3, 2 / 3, k, K)
width_angle = np.degrees(W_high / ANG / (3 * slope_angle))
_, w_cross = cartesian_weights(D, E, beta_cross * b45)
p_c, q_c = w_cross[(1, 1)], w_cross[(0, 2)]
W_cross = half_width(p_c, q_c, k, K)
width_field = W_cross / ANG / (3 * abs(slope_field)) / MHZ_PER_MT
isolated_cross = rate_sum(list(w_cross.values()), k, K)
full_cross = full_rate(D, E, beta_cross * b45, k, K)
depth_cross = f(p_c, k, K) + f(q_c, k, K) - f(p_c + q_c, k, K)
assert abs(isolated_cross - full_cross - depth_cross) < 3e-3

# Field along z: a crossing with a dark state, and a weak bright crossing
zhat = np.array([0.0, 0.0, 1.0])


def axial_weights(beta):
    c = E**2 / (E**2 + beta**2)
    return [1 / 3, c / 3, c / 3, 2 * (1 - c) / 3]


beta_dark, beta_weak = np.sqrt(X * Y), np.sqrt(D**2 - E**2)
assert abs(middle(beta_dark * zhat)) < 1e-8
dark_full = full_rate(D, E, beta_dark * zhat, k, K)
dark_sum = rate_sum(axial_weights(beta_dark), k, K)
assert abs(dark_full - dark_sum) < 3e-3
lv = np.linalg.eigvalsh(spin_triplet(D, E, beta_weak * zhat))
assert abs(lv[1] - lv[0]) < 1e-8
weak_full = full_rate(D, E, beta_weak * zhat, k, K)
weak_isolated = rate_sum(axial_weights(beta_weak), k, K)
c = (E / D)**2
weak_merged = rate_sum([1 / 3 + c / 3, c / 3, 2 * (1 - c) / 3], k, K)
assert abs(weak_full - weak_merged) < 3e-3
assert weak_isolated - weak_full > 0.01

# Field scan at 45 degrees in the xz plane
scan = []
for B in (0, 2, 5, 10, 20, 30, B_cross, 40, 60, 100, 300, 1000):
    v = B * MHZ_PER_MT * b45
    w = eigenspace_weights(D, E, v)
    scan.append((B, full_rate(D, E, v, k, K), 1 / np.sum(w**2)))
peak = max(row[1] for row in scan)
assert peak > zero_full > scan[-1][1] > dip.fun

# ---------- output ----------
print(f"D/h = {D:.0f} MHz, E/h = {E:.0f} MHz, g = {G_E:.5f}")
print(f"k = {k:.1e} s^-1, K = {K:.1e} s^-1, K/k = {K/k:.1f}")
print(f"X/h, Y/h, Z/h = {X:.2f}, {Y:.2f}, {Z:.2f} MHz")
print(f"g muB/h = {MHZ_PER_MT:.4f} MHz/mT")
print("Rates below are 9 gamma/k1 (dimensionless)")
print(f"zero field: formula {zero_formula:.4f}, full {zero_full:.4f}")
print(f"high-field limit, formula: {high_formula:.4f}")
print(f"high-field resonance, formula: {res_formula:.4f}")
print(f"zero field with E = 0, full: {axial_full:.4f}")
print("K/k = 1000, full: zero, high (100 T), resonance (100 T):")
print("  " + ", ".join(f"{v:.4f}" for v in counts))
print("K/k = 0.0001, full rate/(K/k): zero, 1 T, resonance:")
print("  " + ", ".join(f"{v:.5f}" for v in weak))
print("Six weights, 30 mT, theta = 50 deg, phi = 30 deg:")
print("  " + ", ".join(f"{v:.4f}" for v in six_generic))
print(f"Weak field 0.2 mT, same direction: new weight {exact_new:.3e}")
print(f"  weight formula {new_weight:.3e}")
print(f"  k = {ks:.0e}, K = {Ks:.0e} s^-1: rate rise {rise:.3e}")
print(f"  rise formula {rise_formula:.3e}")
print("Scan, theta = 45 deg, phi = 0: B/mT, full rate, 1/sum(p^2)")
for B, rate, number in scan:
    print(f"  {B:8.2f}  {rate:.4f}  {number:.3f}")
print(f"Crossing at 45 deg: B = {B_cross:.3f} mT, e0/h = {e45:.2f} MHz")
print(f"  beta/h = {beta_cross:.2f} MHz")
print(f"  weights |00>, |+->: {p_c:.4f}, {q_c:.4f}")
print(f"  isolated-state rate {isolated_cross:.4f}, full {full_cross:.4f}")
print(f"  depth {depth_cross:.4f}, half-width {width_field:.3f} mT")
print(f"Resonance angle: limit {theta_limit:.3f} deg, 1 T {theta_res:.3f} deg")
print(f"  full-rate minimum at 1 T: {dip.x:.3f} deg, rate {dip.fun:.4f}")
print(f"  W = {W_high:.3e} s^-1, W/(2 pi) = {W_high/ANG:.2f} MHz")
print(f"  angular half-width {width_angle:.3f} deg")
print(f"B along z, dark crossing: {beta_dark/MHZ_PER_MT:.2f} mT")
print(f"  isolated-state rate {dark_sum:.4f}, full {dark_full:.4f}")
print(f"B along z, weak crossing: {beta_weak/MHZ_PER_MT:.2f} mT")
print(f"  isolated {weak_isolated:.4f}, merged {weak_merged:.4f}")
print(f"  full {weak_full:.4f}")
print("all assertions hold")
```

Printed output:

```
D/h = 2000 MHz, E/h = 300 MHz, g = 2.00232
k = 1.0e+08 s^-1, K = 3.0e+08 s^-1, K/k = 3.0
X/h, Y/h, Z/h = 366.67, 966.67, -1333.33 MHz
g muB/h = 28.0250 MHz/mT
Rates below are 9 gamma/k1 (dimensionless)
zero field: formula 1.5000, full 1.4998
high-field limit, formula: 1.1667
high-field resonance, formula: 0.7500
zero field with E = 0, full: 1.1666
K/k = 1000, full: zero, high (100 T), resonance (100 T):
  2.9910, 1.9958, 0.9992
K/k = 0.0001, full rate/(K/k): zero, 1 T, resonance:
  0.99997, 0.99994, 0.99990
Six weights, 30 mT, theta = 50 deg, phi = 30 deg:
  0.2330, 0.0701, 0.1307, 0.1090, 0.3786, 0.0787
Weak field 0.2 mT, same direction: new weight 1.074e-04
  weight formula 1.074e-04
  k = 1e+06, K = 3e+06 s^-1: rate rise 2.415e-04
  rise formula 2.416e-04
Scan, theta = 45 deg, phi = 0: B/mT, full rate, 1/sum(p^2)
      0.00  1.4998  3.000
      2.00  1.5259  3.073
      5.00  1.6213  3.406
     10.00  1.7347  3.998
     20.00  1.7610  3.907
     30.00  1.7832  3.908
     35.28  1.6728  3.508
     40.00  1.8171  4.197
     60.00  1.8147  4.226
    100.00  1.6145  2.914
    300.00  1.2422  1.912
   1000.00  1.1736  1.810
Crossing at 45 deg: B = 35.284 mT, e0/h = -483.33 MHz
  beta/h = 988.83 MHz
  weights |00>, |+->: 0.1171, 0.1634
  isolated-state rate 1.8050, full 1.6728
  depth 0.1320, half-width 0.646 mT
Resonance angle: limit 62.327 deg, 1 T 62.303 deg
  full-rate minimum at 1 T: 62.303 deg, rate 0.7569
  W = 2.041e+08 s^-1, W/(2 pi) = 32.49 MHz
  angular half-width 0.443 deg
B along z, dark crossing: 21.24 mT
  isolated-state rate 1.4514, full 1.4513
B along z, weak crossing: 70.56 mT
  isolated 1.2056, merged 1.1892
  full 1.1891
all assertions hold
```
